How the AC thermal breakdown voltage of an oxide plate responds to a change

The question

A model oxide plate insulates a radio-frequency electrode in a plasma tool. It has thickness d = 2 mm, and both faces are held at T0 = 400 K. The frequency is f = 13.56 MHz. One condition is changed at a time. Does the thermal breakdown voltage rise or fall, and by how much?

Voltages V and fields F are rms values, ω = 2πf, and the relative permittivity is ε' − iε''. The assumed model parameters are:

• thermal conductivity κ = 1 W/(m K)
• ε' = 4, independent of temperature
• ε''(T0) = 0.02
• temperature coefficient of the loss a = 0.02 1/K, so that ε''(T) = ε''(T0) exp[a(T − T0)]

The plate is wide, heat flows along its thickness z, κ is constant and the field is quasi-static. Thermal breakdown means here that no steady temperature profile exists.

The limit

With ε'' ≪ ε', the capacitive field is taken as uniform, F = V/d. The heating per volume at T0 is q0 = ω ε0 ε''(T0) F², and the steady heat balance is

κ T'' + q0 exp[a(T − T0)] = 0.

Put θ = a(T − T0) and x = z/(d/2), with x = 0 at mid-plane. Then

θ'' + δ exp(θ) = 0, θ(±1) = 0, δ = a q0 (d/2)²/κ.

Since θ'' is negative, the profile has a single maximum. The equation makes it symmetric about that maximum, and the equal face temperatures put the maximum at x = 0. The solution is

exp(θ) = cosh²(u) / cosh²(ux), δ = 2u²/cosh²(u).

The parameter u fixes the central value, θm = 2 ln cosh(u). As u grows from zero, δ first rises and then falls back towards zero. Setting dδ/du = 0 gives u tanh(u) = 1, which has one positive root, u = 1.200. Hence

δc = 0.878, θm = 1.19 at the limit.

For δ > δc there is no steady profile. Since δ = a ω ε0 ε''(T0) V²/(4κ), the breakdown voltage Vc follows from

Vc² = 4δc κ/[a ω ε0 ε''(T0)], with 4δc = 3.51.

For the model plate Vc = 3410 V, and the centre is then θm/a = 59.3 K hotter than the faces. The displacement is the same at every depth, so the local field varies as 1/√(ε'² + ε''²). Between face and centre this changes by less than one part in a thousand, consistent with the uniform field assumed.

In each case below, everything not named stays at its starting value.

Change 1: the plate is made twice as thick

Reasoning. At a given voltage the field halves, so the heating per volume falls to a quarter. The temperature rise scales as heating times thickness squared, and the two effects cancel. The breakdown voltage should not move.

Calculation. Vc contains no d and stays at 3410 V. The breakdown field Vc/d falls from 1.71 to 0.853 kV/mm. Extra thickness buys no voltage against this mechanism.

Change 2: the frequency is doubled, with ε'' unchanged

Reasoning. Each cycle deposits the same heat at a given field, and there are twice as many cycles per second. The permitted V² must halve. The critical temperature profile depends on δc and a, so it stays the same.

Calculation. At 27.12 MHz, Vc falls by the factor 1/√2 to 2410 V. The critical central rise remains 59.3 K.

Change 3: the loss climbs twice as steeply with temperature

Reasoning. Let a double while ε''(T0) stays fixed. The cold plate heats as before, but each kelvin of warming now adds more loss. The limit should fall, and it should be reached at a smaller temperature rise.

Calculation. Vc again falls by 1/√2, to 2410 V. Unlike in Change 2, the critical central rise halves, to 29.7 K.

Change 4: both faces are 20 K hotter

Reasoning. The loss at the faces is multiplied by exp(aΔT), where ΔT is the increase in face temperature. Because Vc² varies as 1/ε'', Vc is multiplied by exp(−aΔT/2). The exponential loss law is assumed to hold over the extended temperature range.

Calculation. The factor is 0.819, so Vc falls to 2790 V. Now suppose the plate runs at 3000 V. It has a steady state with the original face temperature, but none after this change. The largest permitted increase is (2/a) ln(Vc/V) = 12.9 K.

Change 5: one face loses its cooling

Reasoning. Let that face become thermally insulated. No heat crosses it, just as none crosses the mid-plane of a symmetrically cooled plate. The plate therefore behaves as half of a plate of thickness 2d. By Change 1 that thicker plate breaks down at the same total voltage Vc, and our plate carries half of it.

Calculation. Replacing d/2 by d in δ gives Vc² = δc κ/[a ω ε0 ε''(T0)], or Vc = 1710 V. This is half the original value. The hottest point lies at the insulated face.

Change 6: the plate is replaced by a long rod

Reasoning. Take a rod of radius d/2 in a uniform axial field, with its curved surface at T0 and heat flowing radially. Heat can now escape in two transverse directions. For uniform heating q0, the central rise would be q0(d/2)²/(4κ), against q0(d/2)²/(2κ) in the plate. This suggests that the rod tolerates about twice the heating.

Calculation. With r the radius divided by d/2, the heat balance is θ'' + θ'/r + δ exp(θ) = 0. Its solution, regular on the axis and zero at r = 1, is

exp(θ) = [(1 + b)/(1 + br²)]², δ = 8b/(1 + b)².

The maximum of δ lies at b = 1, so δc = 2. The permitted q0 is larger than in the plate by a factor of 2.28, and the permitted field by its square root, 1.51. The breakdown field rises from 1.71 to 2.57 kV/mm.

Change 7: the voltage is raised but stays below the limit

Reasoning. Return to the original plate and raise V from 3000 to 3300 V. Heating at fixed ε'' grows by the factor 1.21. If the loss profile stayed as it was, the temperature rise would grow by the same factor. But the warmer plate has a higher ε'' throughout its interior, so the rise must grow by more.

Calculation. Below δc, two values of u give the same δ. The smaller one belongs to the branch that starts from zero temperature rise at zero voltage. On this branch the results are:

• V = 3000 V: δ = 0.679, central rise 26.4 K
• V = 3300 V: δ = 0.822, central rise 40.3 K

The central rise grows by a factor of 1.53, more than the voltage squared. A central temperature that climbs faster than V² is thus the model's sign that its loss is feeding on its own heat.